First-order spherical harmonics expansion and the H-transformation

**Statement and conventions**

The model system is the n-type drift region of a high-voltage Si LDMOS transistor, with one isotropic conduction valley. An electron has charge −e, wave vector k and kinetic energy ε(|k|), measured from the local band edge and increasing with |k|. The electrostatic potential ψ(x) is static and the band edge lies at −eψ(x). The total energy is

H = ε − eψ(x).

The unit vector along k is n, the velocity is v n with v = (1/ħ) dε/d|k|, and the force is F = e∇ψ. The density of states for one spin is

Z(ε) = k²/(2π²ħv), so that ∫ d³k/(8π³) g(ε) = ∫ dε Z(ε) g(ε).

The distribution f(x,k) is the occupation of a state. It is taken as nondegenerate, so the factors 1 − f are set to one. The steady Boltzmann equation is

L f = Q[f], with L = v n·∇ₓ + (F/ħ)·∇ₖ,

Q[f](k) = ∫ d³k'/(8π³) [S(k',k) f(k') − S(k,k') f(k)].

Scattering conserves spin, and its transition rate depends on the two energies alone:

S(k,k') = c_el δ(ε' − ε) + c [N δ(ε' − ε − ħω) + (N + 1) δ(ε' − ε + ħω)].

Here c_el and c are positive constants, ħω is the phonon energy and N > 0 is the phonon occupation. The total out-scattering rate is

1/τ₁(ε) = c_el Z(ε) + c [N Z(ε + ħω) + (N + 1) Z(ε − ħω)],

with Z = 0 for negative argument.

The result to be derived is that the isotropic part f₀ obeys

−∇·[(Z v² τ₁/3) ∇f₀] = Z Q₀[f₀], with ∇ taken at fixed H, (1)

Q₀[f₀] = c Z(ε + ħω) [(N + 1) f₀(H + ħω) − N f₀(H)] + c Z(ε − ħω) [N f₀(H − ħω) − (N + 1) f₀(H)], (2)

where ε = H + eψ(x) throughout. No derivative with respect to energy is left. The box scheme given below turns (1) into a linear system whose matrix is an M-matrix, and nonnegative contact values then give f₀ ≥ 0.

**First derivation: projection on harmonics**

Step 1, the expansion. Write f = f₀(x,ε) + n·f₁(x,ε) and drop all harmonics with l ≥ 2. Differentiation in k-space gives

(F/ħ)·∇ₖ f₀ = v (n·F) ∂f₀/∂ε,

(F/ħ)·∇ₖ (n·f₁) = v (n·F)(n·∂f₁/∂ε) + [F·f₁ − (n·F)(n·f₁)]/(ħk).

Step 2, the l = 0 equation. The average of nᵢnⱼ over directions is δᵢⱼ/3, and odd products average to zero. The averaged Boltzmann equation is therefore

(v/3) ∇ₓ·f₁ + (v/3) F·∂f₁/∂ε + 2F·f₁/(3ħk) = Q₀.

Multiply by Z. Since Zv = k²/(2π²ħ), its energy derivative is d(Zv)/dε = 2Z/(ħk). The two force terms thus combine into one derivative:

(∇ₓ + F ∂/∂ε)·(Z v f₁/3) = Z Q₀. (3)

Step 3, the l = 1 equation. Multiply the Boltzmann equation by 3n and average. The streaming terms of f₁ are even in n and drop out. In the collision integral, the in-scattering of n·f₁ vanishes because S does not depend on direction, which leaves −f₁/τ₁. Hence

f₁ = −τ₁ v (∇ₓ + F ∂/∂ε) f₀. (4)

Step 4, the collision term for f₀. Elastic in- and out-scattering cancel, because they connect states of equal energy. The phonon delta functions select the energies ε ± ħω with weight Z(ε ± ħω). A state at ε gains from ε + ħω by emission, with factor N + 1, and from ε − ħω by absorption, with factor N. It loses by the reverse processes. This is (2). A phonon transition leaves x unchanged, so a change of ε by ±ħω is a change of H by ±ħω.

Step 5, the change of variable. Regard f₀ as a function of x and H. At fixed ε the total energy varies with position as ∇ₓH = −e∇ψ = −F. The chain rule gives

∇ₓ at fixed ε = ∇ at fixed H − F ∂/∂H,

and ∂/∂ε at fixed x equals ∂/∂H. Therefore

∇ₓ + F ∂/∂ε = ∇ at fixed H. (5)

With (5), equation (4) becomes f₁ = −τ₁ v ∇f₀, and (3) becomes ∇·(Z v f₁/3) = Z Q₀. Inserting the first into the second gives (1).

Step 6, the band edge. Write D = Z v² τ₁/3 = k² v τ₁/(6π²ħ). At ε = 0 both k and v vanish, while τ₁ is finite because N Z(ħω) > 0. So D = 0 there, and for finite ∇f₀ no flux crosses the surface that separates allowed from forbidden positions at given H.

Step 7, the boxes. Take planes xₛ a distance a apart along a current line, and levels H_l spaced by ħω/m with integer m. A node (s,l) is allowed if ε = H_l + eψₛ > 0, and the other nodes are removed. Between neighbouring allowed nodes the coupling is

g(s+½,l) = [D(s,l) + D(s+1,l)]/(2a),

and it is zero if either node is forbidden. Integration of (1) over a box, with the phonon term taken at its node, gives

g(s+½,l) [f(s,l) − f(s+1,l)] + g(s−½,l) [f(s,l) − f(s−1,l)]
+ a c Z(s,l) Z(s,l+m) [N f(s,l) − (N + 1) f(s,l+m)]
+ a c Z(s,l) Z(s,l−m) [(N + 1) f(s,l) − N f(s,l−m)] = 0. (6)

Transitions across the top of the energy grid are left out in both directions. The top is placed so high that all planes, contacts included, are allowed on the uppermost m levels. The values on the two contact planes are given and nonnegative.

Step 8, the signs. Write (6) as A f = b, where b holds the contact terms g f(contact) ≥ 0. The diagonal entries of A are positive and the others are zero or negative. Now add the entries of the column that belongs to node (s,l). What leaves this node by a spatial or phonon link enters the node at the other end, so the sum vanishes. Next to a contact one end of the link is not an unknown, and the sum equals the positive coupling to that contact.

From any allowed node, phonon absorption leads up to one of the uppermost levels, and from there spatial links lead to a contact. Every column is therefore diagonally dominant, at least weakly, and is joined by nonzero entries to a strictly dominant one. By the theorem on weakly chained diagonally dominant matrices, applied to the transpose, A is a nonsingular M-matrix. Its inverse has no negative entry, so f = A⁻¹b ≥ 0.

**Second derivation: a minimum principle**

This route starts again from the Boltzmann equation and uses neither the projected equations nor the chain rule (5). It adds the premise that the phonons are in equilibrium at a uniform temperature T, so N = 1/(exp(ħω/k_BT) − 1).

Step 1, parity. Split f into parts even and odd under k → −k. The operator L reverses parity. The collision operator preserves it, and it acts on every odd function as −1/τ₁, since the in-scattering integral of an odd function vanishes. Hence

L f_even = −f_odd/τ₁ and L f_odd = Q[f_even].

Eliminating the odd part gives, with no truncation,

−L(τ₁ L f_even) = Q[f_even]. (7)

Step 2, symmetry. Set f_even = exp(−H/k_BT) u. Total energy is conserved along a collisionless path, so L H = 0 and L passes through the exponential. Since N + 1 = N exp(ħω/k_BT), the weight

W(k,k') = S(k,k') exp(−H/k_BT)

is symmetric in k and k', and Q[f_even] = ∫ d³k'/(8π³) W(k,k') [u(k') − u(k)].

Step 3, the functional. Consider

J[u] = ½ ∫dx ∫d³k/(8π³) exp(−H/k_BT) τ₁ (L u)² + ¼ ∫dx ∬ d³k d³k'/(8π³)² W (u − u')².

The function u is prescribed at the contacts; the remaining walls carry the natural boundary condition. The velocity depends on k alone and the force on x alone, so the phase-space flow has no divergence and L is antisymmetric under integration by parts, apart from boundary terms. The integrands are assumed to vanish at large |k|. Setting the first variation of J to zero then gives (7). Because J is a sum of squares with nonnegative weights, a stationary point is a minimum.

Step 4, restricted trial functions. Minimise J among functions w(x,H) that do not depend on direction. Conservation of H gives at once L w = v n·∇w at fixed H. The directional average of (n·∇w)² is |∇w|²/3. Elastic scattering drops out, because it joins points with equal w. Each phonon link occurs twice in the double integral, once from each end, which turns ¼ into ½:

J[w] = ½ ∫dx ∫dH exp(−H/k_BT) (Z v² τ₁/3) |∇w|² + ½ ∫dx ∫dH K(H) [w(H + ħω) − w(H)]²,

K(H) = c N Z(ε) Z(ε + ħω) exp(−H/k_BT).

Step 5, the stationary condition. Varying w at given x and H gives

−∇·[exp(−H/k_BT) (Z v² τ₁/3) ∇w] = K(H) [w(H + ħω) − w(H)] + K(H − ħω) [w(H − ħω) − w(H)].

Now put w = exp(H/k_BT) f₀. On the left the exponentials cancel, since ∇ acts at fixed H. On the right, N exp(ħω/k_BT) = N + 1 turns the four terms into Z times (2). This is (1).

Step 6, the boxes. On the grid described above, replace the integrals by sums and omit the common level spacing:

J = ½ Σ exp(−H_l/k_BT) g(s+½,l) [w(s+1,l) − w(s,l)]²
+ ½ Σ a c N Z(s,l) Z(s,l+m) exp(−H_l/k_BT) [w(s,l+m) − w(s,l)]².

Setting the derivative with respect to each interior w to zero reproduces (6). The matrix B of second derivatives is symmetric with off-diagonal entries that are zero or negative. With zero contact values, J = 0 forces w to be equal along every chain of links. Each chain can be continued to a contact, so w = 0, and B is positive definite. Such a matrix is a Stieltjes matrix, which is a symmetric M-matrix. Since A = B E⁻¹, with E the diagonal matrix of the factors exp(−H_l/k_BT), A is an M-matrix too.

Positivity also follows without matrix theory. Replacing w by |w| leaves nonnegative contact values unchanged and cannot raise J, because (|p| − |q|)² ≤ (p − q)². The minimum is unique, so w = |w| and f₀ ≥ 0.

**A drift-region calculation**

The phonon energy is taken from the compiled TO wavenumber of Si, 517 cm⁻¹ at 300 K (Ioffe Institute), which gives ħω = 64.1 meV. At T = 300 K the occupation is N = 0.0914. For an assumed drop of 60 V along the drift region, the interval of total energy between the band edges at its two ends spans 936 phonon energies.

A short section suffices to exercise (6). The assumed parameters are a uniform field of 50000 V/cm, a parabolic band with mass 0.3 mₑ, a time 1/[c Z(ħω)] of 0.1 ps and a ratio c_el/c of 2. The planes s = 0 to 4 are placed so that eψₛ = sħω, which makes their spacing a = 12.8 nm. The levels are H_l = (l − 5/2)ħω with l = 0 to 7, so m = 1. On the end planes f₀ = exp(−ε/k_BT) is assumed.

Solving (6) gives a positive f₀ at every allowed interior node. On the middle plane, relative to the value at ε = ħω/2, the solution and the Maxwell factor at temperature T are:

ε/ħω = 3/2: solution 0.491, Maxwell 0.0838
ε/ħω = 5/2: solution 0.176, Maxwell 0.00702
ε/ħω = 7/2: solution 0.0259, Maxwell 5.88 × 10⁻⁴

The solution exceeds the Maxwell factor in each line: the model electrons are hot. These values belong to the assumed model and its coarse grid.

**What each route assumes**

Both routes assume a steady state, a static potential, one isotropic band, nondegenerate occupation and scattering rates that depend on energy alone. For the discrete result both need nonnegative contact values, a level spacing that divides ħω, and links from every allowed node to a contact.

The first route assumes that harmonics with l ≥ 2 can be dropped. The truncation enters through the l = 1 equation, because streaming couples l to l ± 1 and the l = 0 equation contains f₁ alone. Its sign argument rests on particle conservation. It uses N > 0 but no relation between N and a temperature, so N may differ from its equilibrium value and may vary with position.

The second route makes no truncation in the elimination of the odd part. Its approximation is the restriction of the even part to functions of x and H. It requires detailed balance at a uniform T: if T varied with x, L would also act on the weight exp(−H/k_BT), and the symmetric functional would be lost. In return it gives a criterion for the approximation. For a quadratic functional, J[w] exceeds the unrestricted minimum by J evaluated on the difference from the unrestricted minimiser, so the solution of (1) makes this measure of error smallest among isotropic trial functions with the same contact values.

Neither route guarantees the sign of the full distribution. The reconstructed f = f₀ − τ₁ v n·∇f₀ is nonnegative in all directions if and only if τ₁ v |∇f₀| ≤ f₀, with the gradient at fixed H. The M-matrix secures f₀ ≥ 0, which is a weaker condition.